# Magnetothermal oscillations of a free-electron metal at constant entropy: verification in Python

```python
# Magnetothermal oscillations of a free-electron metal.
# Result under test: at constant entropy dT = -(T/C) (dM/dT)_B dB, which gives
#   T_osc = -(A/C) sum_p (-1)^p cos(pi p s) p^(-5/2) D_p R(X_p)
#           * (X_p coth X_p - 1) * cos(2 pi p F/B - pi/4)
# A = hw/(4 pi^4 l^3), hw = cyclotron energy, l = magnetic length,
# X_p = 2 pi^2 p kT/hw, R(X) = X/sinh X, D_p = exp(-2 pi^2 p kTD/hw),
# F = frequency, s = spin splitting / hw, C = heat capacity per volume.
# Tests on explicit level sums use hbar = m = e = k = 1, so hw = b, 1/l^2 = b.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

pi = np.pi


def level_sums(t, b, mu, s=1.0):
    """Entropy, number, magnetization per volume from Landau levels and k_z."""
    top = mu + 40 * t
    n = np.arange(int(top / b) + 2)
    du = 0.01
    u = np.arange(0, np.sqrt(top / t) + du, du)
    weight = np.full(u.size, 2 * du)
    weight[0] = du
    levels = b * np.concatenate([n + 0.5 - s / 2, n + 0.5 + s / 2])
    x = u[None, :]**2 + (levels[:, None] - mu) / t
    logs = np.logaddexp(0, -x)
    occ = expit(-x)
    norm = b / (2 * pi) * np.sqrt(2 * t) / (2 * pi)
    occ_n = occ @ weight
    log_sum = np.sum(logs @ weight)
    entropy = norm * (log_sum + np.sum((x * occ) @ weight))
    number = norm * np.sum(occ_n)
    omega = -t * norm * log_sum
    magnet = -omega / b - norm * np.sum(occ_n * levels / b)
    return entropy, number, magnet


def lk(kT, hw, inv_len, ratio, s=1.0, kTD=0.0, pmax=40):
    """Harmonic series for T*S_osc and B*M_osc; ratio = F/B."""
    kT, hw, inv_len, ratio = np.broadcast_arrays(
        *np.atleast_1d(kT, hw, inv_len, ratio))
    p = np.arange(1, pmax + 1)[:, None]
    X = 2 * pi**2 * p * kT / hw
    A = hw * inv_len**3 / (4 * pi**4)
    w = (1 - 2 * (p % 2)) * np.cos(pi * p * s) * np.exp(-2 * pi**2 * p * kTD / hw)
    R = X / np.sinh(X)
    phase = 2 * pi * p * ratio - pi / 4
    TS = A * np.sum(w * p**-2.5 * R * (X / np.tanh(X) - 1) * np.cos(phase), axis=0)
    BM = -A * 2 * pi * ratio * np.sum(w * p**-1.5 * R * np.sin(phase), axis=0)
    return TS, BM


def h(X):
    return (X / np.tanh(X) - 1) / np.sinh(X)


def gamma_red(mu):
    """Electronic heat capacity coefficient in reduced units."""
    return np.sqrt(2 * mu) / 3


# ---- Entropy series against explicit level sums, two spin splittings
t = 0.1
mus = 30 + np.arange(16) / 16
err_entropy = []
for s in (1.0, 1.2):
    direct = np.array([level_sums(t, 1.0, m, s)[0] for m in mus]) - gamma_red(mus) * t
    series = lk(t, 1.0, 1.0, mus, s)[0] / t
    err_entropy.append(np.max(abs(direct - series)) / np.max(abs(series)))
assert max(err_entropy) < 5e-3, err_entropy

# ---- Maxwell relation, and error of the leading magnetization formula
err_mag = []
for base in (30, 60):
    ms = base + np.arange(8) / 8
    dt, db = 1e-3, 1e-4
    MT = np.array([(level_sums(t + dt, 1.0, m)[2] - level_sums(t - dt, 1.0, m)[2])
                   / (2 * dt) for m in ms])
    MT_lk = (lk(t + dt, 1.0, 1.0, ms)[1] - lk(t - dt, 1.0, 1.0, ms)[1]) / (2 * dt)
    err_mag.append(np.max(abs(MT - MT_lk)) / np.max(abs(MT)))
    if base == 30:
        SB = np.array([(level_sums(t, 1 + db, m)[0] - level_sums(t, 1 - db, m)[0])
                       / (2 * db) for m in ms])
        err_maxwell = np.max(abs(MT - SB)) / np.max(abs(MT))
assert err_maxwell < 2e-3, err_maxwell
assert err_mag[0] < 0.05 and err_mag[1] < 0.65 * err_mag[0], err_mag

# ---- Disorder factor: Lorentzian average of the explicit entropy
kTD_red = 0.05
width = pi * kTD_red
centre, step = 30.125, 1 / 24
eps = np.arange(-144, 145) * step
osc = np.array([level_sums(t, 1.0, centre + e)[0] for e in eps])
osc = osc - gamma_red(centre + eps) * t
averaged = np.sum(osc * width / pi / (eps**2 + width**2)) * step
damped = lk(t, 1.0, 1.0, centre, kTD=kTD_red)[0][0] / t
err_dingle = abs(averaged / damped - 1)
assert err_dingle < 0.01, err_dingle

# ---- Closed form of the fundamental, electrons only, three temperatures
err_closed, direct_amp = [], []
ms = 30 + np.arange(24) / 24
for X in (0.8, 1.6, 3.0):
    tx = X / (2 * pi**2)
    d = 0.01 * tx
    S = np.array([level_sums(tx, 1.0, m)[0] for m in ms])
    Sp = np.array([level_sums(tx + d, 1.0, m)[0] for m in ms])
    Sm = np.array([level_sums(tx - d, 1.0, m)[0] for m in ms])
    C = tx * np.mean(Sp - Sm) / (2 * d)
    comp = 2 * np.mean((S - gamma_red(ms) * tx) * np.cos(2 * pi * ms - pi / 4))
    direct_amp.append(tx * comp / C)
    closed = 3 / (2 * np.sqrt(2) * pi**2) / np.sqrt(np.mean(ms)) * h(X)
    err_closed.append(abs(direct_amp[-1] / closed - 1))
assert max(err_closed) < 0.01, err_closed
assert direct_amp[1] > max(direct_amp[0], direct_amp[2])

# ---- Adiabat by root finding on total entropy, with a large lattice part
mu0 = 30.0
beta_red = 20 * gamma_red(mu0) / t**2
S_target = gamma_red(mu0) * t + beta_red * t**3 / 3
bs = mu0 / (30 + np.arange(12) / 12)
T_root = np.array([brentq(lambda x: level_sums(x, b, mu0)[0] + beta_red * x**3 / 3
                          - S_target, 0.09, 0.11, xtol=1e-10) for b in bs])
T_series = -lk(t, bs, np.sqrt(bs), mu0 / bs)[0] / (21 * gamma_red(mu0) * t)
err_adiabat = np.max(abs(T_root - t - T_series)) / np.max(abs(T_series))
assert err_adiabat < 0.03, err_adiabat

# ---- Chemical potential oscillation at fixed electron number
tn = 0.15
N0 = (2 * mu0)**1.5 / (3 * pi**2) * (1 + pi**2 / 8 * (tn / mu0)**2)
mu_root = np.array([brentq(lambda m: level_sums(tn, b, m)[1] - N0,
                           mu0 - 0.2, mu0 + 0.2, xtol=1e-10) for b in bs])
mu_series = lk(tn, bs, np.sqrt(bs), mu0 / bs)[1] / (mu0 * np.sqrt(2 * mu0) / pi**2)
diff = (mu_root - mu_root.mean()) - (mu_series - mu_series.mean())
err_mu = np.max(abs(diff)) / np.max(abs(mu_series))
assert err_mu < 0.1, err_mu

# ---- Worked example in SI units (round model parameters)
kB, hbar, e, me, mu_vac = sc.k, sc.hbar, sc.e, sc.m_e, sc.mu_0
EF_eV, B0, T0, TD, debye = 2.0, 15.0, 1.0, 1.5, 100.0
EF = EF_eV * e
kF = np.sqrt(2 * me * EF) / hbar
n_el = kF**3 / (3 * pi**2)
F = me * EF / (hbar * e)
gam = pi**2 * n_el * kB**2 / (2 * EF)
bet = 12 * pi**4 / 5 * n_el * kB / debye**3
debye_int = quad(lambda x: x**4 / (4 * np.sinh(x / 2)**2), 1e-9, debye / T0)[0]
assert abs(9 * n_el * kB * (T0 / debye)**3 * debye_int / (bet * T0**3) - 1) < 1e-5


def heat(T):
    return gam * T + bet * T**3


def series_SI(T, B, pmax=40):
    return lk(kB * T, hbar * e * B / me, np.sqrt(e * B / hbar), F / B,
              kTD=kB * TD, pmax=pmax)


def T_osc(T, B, pmax=40):
    return -series_SI(T, B, pmax)[0] / heat(T)


def M_osc(T, B, pmax=40):
    return series_SI(T, B, pmax)[1] / B


def T_amp(T, p=1, mass=1.0, T_dingle=TD, lattice=True):
    """Amplitude of harmonic p at B0; Fermi sphere fixed, g = 2."""
    hw = hbar * e * B0 / (me * mass)
    X = 2 * pi**2 * p * kB * T / hw
    A = hw * (e * B0 / hbar)**1.5 / (4 * pi**4)
    C = gam * mass * T + (bet * T**3 if lattice else 0)
    return (A / C * p**-2.5 * abs(np.cos(pi * p * mass)) * X * h(X)
            * np.exp(-2 * pi**2 * p * kB * T_dingle / hw))


hw0 = hbar * e * B0 / me
len0 = np.sqrt(hbar / (e * B0))
X0 = 2 * pi**2 * kB * T0 / hw0
A0 = hw0 / (4 * pi**4 * len0**3)
D0 = np.exp(-2 * pi**2 * kB * TD / hw0)
R0 = X0 / np.sinh(X0)
period = B0**2 / F
M_amp = A0 * 2 * pi * F / B0**2 * R0 * D0
MT_amp = M_amp * (X0 / np.tanh(X0) - 1) / T0
S_amp = A0 * R0 * D0 * (X0 / np.tanh(X0) - 1) / T0
slope_amp = T0 / heat(T0) * MT_amp
amp1 = T_amp(T0)

# Integrate the adiabatic equation with the leading magnetization formula
def rhs(B, y):
    d = 1e-3
    return -y / heat(y) * (M_osc(y + d, B) - M_osc(y - d, B)) / (2 * d)


grid = np.linspace(B0, B0 + 3 * period, 121)
start = T0 + T_osc(T0, B0)[0]
sol = solve_ivp(rhs, (grid[0], grid[-1]), [start], t_eval=grid,
                rtol=1e-8, atol=1e-10, max_step=period / 30)
err_ode = np.max(abs(sol.y[0] - T0 - T_osc(T0, grid))) / amp1
assert sol.success and err_ode < 0.02, err_ode

best_X = minimize_scalar(lambda x: -h(x), bounds=(0.3, 5), method="bounded").x
best_T_el = best_X * hw0 / (2 * pi**2 * kB)
best_T = minimize_scalar(lambda T: -T_amp(T), bounds=(0.05, 5), method="bounded").x
closed_SI = 3 / (2 * np.sqrt(2) * pi**2) * hw0 * np.sqrt(hw0 / EF) * h(X0) / kB
assert abs(closed_SI / T_amp(T0, T_dingle=0, lattice=False) - 1) < 1e-9

# Magnetic interaction: needle along the field, B = B_e + mu_vac * M(B)
npts = 256
B_ext = F / (np.round(F / B0) + np.arange(npts) / npts)
B_in = B_ext.copy()
for _ in range(80):
    B_in = B_ext + mu_vac * M_osc(T0, B_in)
assert np.max(abs(B_in - B_ext - mu_vac * M_osc(T0, B_in))) < 1e-10
dB = 1e-5
dMdB = (M_osc(T0, B_ext + dB) - M_osc(T0, B_ext - dB)) / (2 * dB)
interaction = mu_vac * np.max(abs(dMdB))
assert interaction < 1
harm_free = 2 * abs(np.fft.fft(T_osc(T0, B_ext))) / npts
harm_int = 2 * abs(np.fft.fft(T_osc(T0, B_in))) / npts
assert abs(harm_free[1] / amp1 - 1) < 5e-3

# Other neglected effects
dos = 3 * n_el / (2 * EF)
mu_amp = B0 * M_amp / (EF * dos)
mu_phase = 2 * pi * mu_amp / hw0
dT = 1e-3
S_of = lambda T: series_SI(T, B_ext)[0] / T
C_osc = np.max(abs(T0 * (S_of(T0 + dT) - S_of(T0 - dT)) / (2 * dT)))
mass_ratio = T_amp(T0, mass=1.2) / amp1
radius, sigma, sweep = 0.5e-3, 1e9, 10e-3
eddy_power = sigma * radius**2 * sweep**2 / 8
disc_mean = quad(lambda r: sigma * (r * sweep / 2)**2 * 2 * r / radius**2, 0, radius)[0]
assert abs(disc_mean / eddy_power - 1) < 1e-8
eddy_rise = eddy_power * period / sweep / heat(T0)

print("TESTS (largest deviation relative to amplitude)")
print(f"entropy series, s=1.0 and 1.2: {err_entropy[0]:.1e}, {err_entropy[1]:.1e}")
print(f"Maxwell relation: {err_maxwell:.1e}")
print(f"leading dM/dT at F/B near 30, 60: {err_mag[0]:.4f}, {err_mag[1]:.4f}")
print(f"disorder factor: {err_dingle:.1e}")
print(f"closed form, X=0.8,1.6,3.0: " + ", ".join(f"{x:.1e}" for x in err_closed))
print(f"adiabat by root finding: {err_adiabat:.1e}")
print(f"chemical potential oscillation: {err_mu:.1e}")
print(f"integrated adiabatic equation: {err_ode:.1e}")
print("EXAMPLE INPUTS")
print(f"E_F = {EF_eV} eV, B = {B0} T, T = {T0} K")
print(f"Dingle temp = {TD} K, Debye temp = {debye} K")
print("INTERMEDIATE VALUES")
print(f"electron density = {n_el:.4e} m^-3")
print(f"frequency F = {F:.1f} T, F/B = {F/B0:.1f}")
print(f"field period = {period*1e3:.3f} mT")
print(f"cyclotron energy = {hw0/e*1e3:.4f} meV")
print(f"magnetic length = {len0*1e9:.3f} nm")
print(f"X = {X0:.4f}, R(X) = {R0:.4f}, D_1 = {D0:.4f}")
print(f"X coth X - 1 = {X0/np.tanh(X0)-1:.4f}, h(X) = {h(X0):.4f}")
print(f"A = {A0:.4f} J/m^3")
print(f"C electrons = {gam*T0:.2f} J/(m^3 K)")
print(f"C lattice = {bet*T0**3:.2f} J/(m^3 K)")
print(f"C total = {heat(T0):.2f} J/(m^3 K)")
print(f"M amplitude = {M_amp:.2f} A/m")
print(f"dM/dT amplitude = {MT_amp:.2f} A/(m K)")
print(f"S amplitude = {S_amp:.4f} J/(m^3 K)")
print(f"dT/dB amplitude = {slope_amp:.4f} K/T")
print("RESULTS")
print(f"T amplitude, fundamental = {amp1*1e3:.4f} mK")
print(f"second harmonic / fundamental = {T_amp(T0,2)/amp1:.4f}")
print(f"clean, electrons only: {closed_SI*1e3:.3f} mK")
print(f"clean, with lattice: {T_amp(T0,T_dingle=0)*1e3:.3f} mK")
print(f"maximum of h: X = {best_X:.4f}, h = {h(best_X):.4f}")
print(f"best T, electrons only = {best_T_el:.3f} K")
print(f"best T, with lattice = {best_T:.3f} K, amp = {T_amp(best_T)*1e3:.4f} mK")
for Tx in (0.25, 0.5, 1.0, 2.0, 4.0):
    print(f"T = {Tx:.2f} K: amp = {T_amp(Tx)*1e3:.4f} mK, "
          f"electrons only {T_amp(Tx,lattice=False)*1e3:.4f} mK")
print("NEGLECTED EFFECTS")
print(f"magnetic interaction mu0*max|dM/dB| = {interaction:.4f}")
print(f"fundamental with interaction / without = {harm_int[1]/harm_free[1]:.4f}")
print(f"2nd/1st harmonic with interaction = {harm_int[2]/harm_int[1]:.4f}")
print(f"chem. potential amp = {mu_amp/e*1e6:.3f} ueV, phase {mu_phase:.5f} rad")
print(f"oscillating C / total C = {C_osc/heat(T0):.5f}")
print(f"amplitude ratio for mass 1.2 m_e, g=2: {mass_ratio:.4f}")
print(f"eddy: radius {radius*1e3} mm, {sigma:.0e} S/m, {sweep*1e3:.0f} mT/s")
print(f"time per period = {period/sweep:.3f} s, eddy rise = {eddy_rise*1e3:.4f} mK")
print("all tests passed")
```

It prints:

```
TESTS (largest deviation relative to amplitude)
entropy series, s=1.0 and 1.2: 4.6e-04, 9.1e-04
Maxwell relation: 1.1e-04
leading dM/dT at F/B near 30, 60: 0.0099, 0.0050
disorder factor: 1.2e-03
closed form, X=0.8,1.6,3.0: 3.4e-05, 4.1e-05, 5.9e-05
adiabat by root finding: 4.7e-03
chemical potential oscillation: 2.4e-02
integrated adiabatic equation: 5.6e-04
EXAMPLE INPUTS
E_F = 2.0 eV, B = 15.0 T, T = 1.0 K
Dingle temp = 1.5 K, Debye temp = 100.0 K
INTERMEDIATE VALUES
electron density = 1.2845e+28 m^-3
frequency F = 17276.0 T, F/B = 1151.7
field period = 13.024 mT
cyclotron energy = 1.7365 meV
magnetic length = 6.624 nm
X = 0.9795, R(X) = 0.8563, D_1 = 0.2301
X coth X - 1 = 0.3011, h(X) = 0.2632
A = 2.4565 J/m^3
C electrons = 37.71 J/(m^3 K)
C lattice = 41.46 J/(m^3 K)
C total = 79.17 J/(m^3 K)
M amplitude = 233.50 A/m
dM/dT amplitude = 70.30 A/(m K)
S amplitude = 0.1457 J/(m^3 K)
dT/dB amplitude = 0.8880 K/T
RESULTS
T amplitude, fundamental = 1.8407 mK
second harmonic / fundamental = 0.0923
clean, electrons only: 16.796 mK
clean, with lattice: 8.000 mK
maximum of h: X = 1.6061, h = 0.3098
best T, electrons only = 1.640 K
best T, with lattice = 0.747 K, amp = 1.9640 mK
T = 0.25 K: amp = 1.1059 mK, electrons only 1.1819 mK
T = 0.50 K: amp = 1.7788 mK, electrons only 2.2677 mK
T = 1.00 K: amp = 1.8407 mK, electrons only 3.8645 mK
T = 2.00 K: amp = 0.8127 mK, electrons only 4.3868 mK
T = 4.00 K: amp = 0.0917 mK, electrons only 1.7058 mK
NEGLECTED EFFECTS
magnetic interaction mu0*max|dM/dB| = 0.1540
fundamental with interaction / without = 0.9805
2nd/1st harmonic with interaction = 0.1494
chem. potential amp = 1.135 ueV, phase 0.00411 rad
oscillating C / total C = 0.00112
amplitude ratio for mass 1.2 m_e, g=2: 0.6038
eddy: radius 0.5 mm, 1e+09 S/m, 10 mT/s
time per period = 1.302 s, eddy rise = 0.0514 mK
all tests passed
```
